\section*{Thickness loss when isobutene leaves a clamped film}

\subsection*{General statement}

Premises: the film keeps its lateral area $A$; the only mass lost is the fragment released by deprotection; every released fragment escapes. Let

\begin{itemize}
\item $w$ = fraction of the initial film mass that can leave,
\item $x$ = fraction of the initially protected groups that have reacted,
\item $L_0,\rho_0$ and $L,\rho$ = thickness and density before and after, with density meaning total mass over total volume.
\end{itemize}

The mass balance is
\begin{equation}
\rho A L=(1-wx)\,\rho_0 A L_0 ,
\end{equation}
and division by $\rho A L_0$ gives
\begin{equation}
\boxed{\frac{L}{L_0}=(1-wx)\,\frac{\rho_0}{\rho}}
\end{equation}

\subsection*{Two-site model}

The film is made of poly(tert-butyl methacrylate) repeat units alone. Each unit reacts as
\begin{equation}
\mathrm{C_8H_{14}O_2\;\longrightarrow\;C_4H_6O_2+C_4H_8},
\end{equation}
leaving a methacrylic acid unit and releasing isobutene. With $m_P$ the mass of the protected unit and $m_G$ that of isobutene,
\begin{equation}
w=\frac{m_G}{m_P}=\frac{56.108}{142.198}=0.3946.
\end{equation}

Stack two units in a column of fixed base area. A protected unit has height $h_P$, a deprotected one $h_D$. Assumed parameters: base area 0.38 nm$^2$, $h_P=0.60$ nm, $h_D=0.32$ nm. All thicknesses and densities below are therefore the model's. Define
\begin{equation}
r=\frac{h_D}{h_P}=0.5333.
\end{equation}

With $n=0,1,2$ deprotected units, $x=n/2$, and
\begin{align}
L_n&=(2-n)h_P+n h_D, &
\frac{L_n}{L_0}&=1-(1-r)\frac n2,\\
M_n&=2m_P-n m_G, &
\frac{M_n}{M_0}&=1-w\,\frac n2 .
\end{align}
The column density is $\rho_n=M_n/(AL_n)$, where $A$ now denotes the base area of one column.

\subsection*{Numbers}

The fourth column counts heights; the last one uses masses and densities in the general statement.

\begin{center}
\begin{tabular}{ccccc}
$n$ & $L_n$ (nm) & $\rho_n$ (g/cm$^3$) & $L_n/L_0$ & $(1-wn/2)\,\rho_0/\rho_n$\\ \hline
0 & 1.20 & 1.036 & 1.0000 & 1.0000\\
1 & 0.92 & 1.084 & 0.7667 & 0.7667\\
2 & 0.64 & 1.176 & 0.5333 & 0.5333
\end{tabular}
\end{center}

The two routes agree in every state.

\subsection*{Any degree of deprotection}

Place many columns side by side on the substrate. Let the share of columns with $n$ deprotected units be that of independent sites,
\begin{equation}
f_n=\binom{2}{n}x^n(1-x)^{2-n},\qquad \sum_{n=0}^{2} n f_n=2x .
\end{equation}
The film thickness $L$ is total volume over total area, hence the mean column height. Since $L_n$ and $M_n$ are linear in $n$,
\begin{equation}
\frac{L}{L_0}=1-(1-r)x,\qquad \frac{M}{M_0}=1-wx .
\end{equation}
Their quotient is the density ratio,
\begin{equation}
\frac{\rho}{\rho_0}=\frac{1-wx}{1-(1-r)x}.
\end{equation}
Inserted in the general statement, it cancels the factor $1-wx$ and returns $L/L_0=1-(1-r)x$, the direct result.

\subsection*{Mass loss against densification}

Differentiation gives
\begin{equation}
\frac{d}{dx}\frac{\rho}{\rho_0}=\frac{(1-r)-w}{[1-(1-r)x]^2}.
\end{equation}
The density stays constant if $1-r=w$, that is, if the volume fraction lost per unit equals the mass fraction lost. Here $1-r=0.4667$ exceeds $w=0.3946$: the film densifies, and it shrinks by more than its fractional mass loss.

\subsection*{Which density enters}

At $x=1/2$ the shares are $1/4,1/2,1/4$. Total mass over total volume gives $\rho=1.084$ g/cm$^3$, and the general statement returns $L/L_0=0.7667$. Averaging the column densities with weights $f_n$ gives 1.095 g/cm$^3$ and a thickness ratio of 0.7592, which is too small. The correct weights are the column volumes, proportional to $f_nL_n$:
\begin{equation}
\rho=\frac{\sum_n f_nL_n\rho_n}{\sum_n f_nL_n}.
\end{equation}

\subsection*{Exercise}

A model film has $L/L_0=0.80$ after the bake. Find $x$, and the value obtained if constant density is assumed.

\textbf{Solution.} Inverting the model thickness,
\begin{equation}
x=\frac{1-L/L_0}{1-r}=0.429.
\end{equation}
With $\rho=\rho_0$ the general statement gives instead
\begin{equation}
x_{\mathrm c}=\frac{1-L/L_0}{w}=0.507.
\end{equation}
The second value is too high because it assigns the thickness lost by densification to escaped isobutene.